Levich's limiting current from a flow with one coefficient

Protons are reduced at a rotating disc, 2 H⁺ + 2 e⁻ → H₂, so n = 1 electron is passed per proton. How large is the limiting current, and what changes when the Schmidt number Sc = ν/D is only 100?

Premises and conventions. The flow is steady and laminar, with constant density and viscosity. The disc is treated as part of a wide plane, active everywhere, below an unbounded liquid. Excess inert salt removes migration, and the hydrogen stays dissolved. The coordinate z points from the disc into the liquid, ω is in radians per second, ν is the kinematic viscosity, and i is the magnitude of the cathodic current. The proton concentration is c_b far away and zero at the disc.

Step 1. Reduce the flow to its wall behaviour

Use the distance ζ = z (ω/ν)^(1/2) and von Kármán's form

v_r = rω f(ζ),  v_θ = rω g(ζ),  v_z = (νω)^(1/2) h(ζ).

Continuity and the momentum balance become

2f + h′ = 0
f″ = f² − g² + h f′
g″ = 2fg + h g′

with f = h = 0 and g = 1 at the disc, and f = g = 0 far away. The wall slopes of the solution are taken as given: a = f′(0) = 0.51023 and b = g′(0) = −0.61592.

Pause and predict: which power of ζ begins h?

Both h(0) and h′(0) = −2f(0) vanish, so h begins with ζ². The equation for f gives f″(0) = −1, and its derivative gives f‴(0) = −2b. Integrating h′ = −2f then yields

h = −aζ² + ζ³/3 + bζ⁴/6 + …

The smallest model keeps the first term:

v_z = −a ω^(3/2) ν^(−1/2) z².

Step 2. Solve the one-coefficient model

Pause and predict: does the radial flow make the current density depend on r?

It does not. Neither v_z nor the boundary values depend on r, so a profile c(z) satisfies them. For that profile the radial convection term v_r ∂c/∂r is zero. The disc is uniformly accessible, and the remaining balance is

D c″ = v_z c′.

Define a length L by L³ = 3D ν^(1/2)/(a ω^(3/2)) and set u = z/L. The balance becomes d²c/du² = −3u² dc/du. One integration gives dc/du = K exp(−u³), with K a constant. The second integration, from the disc to the bulk, fixes K:

c_b = K ∫₀^∞ exp(−u³) du = K Γ(4/3).

Define the diffusion-layer thickness by c′(0) = c_b/δ. Then δ = Γ(4/3) L, or

δ = Γ(4/3) (3/a)^(1/3) D^(1/3) ν^(1/6) ω^(−1/2)
  = 1.61 D^(1/3) ν^(1/6) ω^(−1/2).

The limiting current i_L = nFAD c_b/δ is Levich's equation:

i_L = 0.620 nFA D^(2/3) ν^(−1/6) ω^(1/2) c_b.

No step used a large Sc. Within the one-coefficient model the equation therefore holds at every Sc.

Pause and predict: has c reached c_b at z = δ?

It has not. The profile is c/c_b = γ(1/3, u³)/Γ(1/3), where γ is the lower incomplete gamma function. At z = δ it equals 0.853. The thickness δ marks where the tangent at the disc reaches c_b.

Step 3. Put in numbers

The exercise gives D = 9 × 10⁻⁵ cm²/s and Sc = 100, hence ν = Sc·D = 0.00900 cm²/s. It also sets 25 revolutions per second, a disc radius of 2.5 mm and c_b = 1 mol/m³.

ω = 157 rad/s
δ = 0.0263 mm
i_L = 0.649 mA

Step 4. Restore the next flow terms

Pause and predict: the second term of h is +ζ³/3. Does it raise or lower the current?

It is positive, so it opposes the inflow towards the disc. A weaker inflow means a thicker layer and a smaller current.

To find the size, measure L in the flow's own unit:

λ = L (ω/ν)^(1/2) = (3/(a Sc))^(1/3).

Here λ = 0.389. Integrating v_z/D with the three displayed terms of h gives

δ₃ = L ∫₀^∞ exp(−u³ + λu⁴/(4a) + bλ²u⁵/(10a)) du.

The subscript 3 marks this three-term model. Expand to first order in λ and use ∫₀^∞ u⁴ exp(−u³) du = Γ(5/3)/3:

δ₃/δ = 1 + λ Γ(5/3)/(12a Γ(4/3)) + …

The current is inversely proportional to the thickness, so

i₃/i_L = 1 − k Sc^(−1/3) + …,  k = (3/a)^(1/3) Γ(5/3)/(12a Γ(4/3)) = 0.298.

Later terms of h enter the exponent with λ² or higher powers. They leave k unchanged, so the full von Kármán flow has the same first correction. This is where the condition Sc ≫ 1 enters: λ then tends to zero, and the general problem tends to the one-coefficient model.

Step 5. Compare the model with the general statement

In the one-coefficient model i/i_L = 1. The table sets beside it the three-term integral, evaluated numerically, and the first-order formula.

Sc | three-term i₃/i_L | 1 − k Sc^(−1/3)
100 | 0.9337 | 0.9358
1000 | 0.9697 | 0.9702
10000 | 0.9860 | 0.9862

For the proton case the three-term current is 0.606 mA, which is 6.63 percent below i_L. The first-order formula predicts a reduction of 6.42 percent.

Step 6. Can a plot against ω^(1/2) reveal the correction?

Pause and predict: will the corrected current bend away from a straight line through the origin?

It will not. The factor i₃/i_L depends on Sc, a and b, but not on ω. The corrected line is straight and passes through the origin, with a smaller slope.

The smaller slope can be mistaken for a smaller D. Suppose i₃ is the reading and Levich's equation is solved for D, with ν and the other quantities known. Since i_L is proportional to D^(2/3),

D_apparent/D = (i₃/i_L)^(3/2) = 0.902.

The inferred coefficient is 9.78 percent too low, although the plot is perfectly straight.

Check yourself

The rotation rate is raised fourfold at fixed Sc. What happens to δ₃ and i₃?

Answer: δ₃ is halved and i₃ is doubled, because both keep Levich's dependence on ω.